# Young modulus of a solid with dilute spherical pores: verification in Python

```python
"""Young modulus of a solid with dilute spherical pores.

Result under test: E_eff/E = 1 - c*p to first order in porosity p, with
    c = 3(1-v)(9+5v) / [2(7-5v)],   v = Poisson ratio of the dense matrix.
The bulk and shear compliances grow by the fractions cK*p and cG*p with
    cK = 3(1-v)/[2(1-2v)],   cG = 15(1-v)/(7-5v).
Pores are empty, traction-free, far apart. In the numerical work the matrix
Young modulus and the pore radius are both 1 unless a unit is given.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar


def c_young(v):
    return 3*(1 - v)*(9 + 5*v)/(2*(7 - 5*v))


def c_bulk(v):
    return 3*(1 - v)/(2*(1 - 2*v))


def c_shear(v):
    return 15*(1 - v)/(7 - 5*v)


def check_cavity_field():
    """Put the closed-form field of one pore under unit uniaxial stress
    into the equilibrium equation and the free-wall condition."""
    nu = sp.symbols("nu")
    x = sp.symbols("x0:3")
    r = sp.sqrt(sum(q**2 for q in x))
    A = sp.Rational(5, 2)/(7 - 5*nu)
    B = sp.Rational(3, 2)/(7 - 5*nu)
    f = 1 + 2*(1 - 2*nu)*A/r**3 + 2*B/r**5
    g = 3*A/r**5 - 5*B/r**7
    dev = [-(1 + nu)/3, -(1 + nu)/3, 2*(1 + nu)/3]
    quad = sum(dev[i]*x[i]**2 for i in range(3))
    mean = (1 - 2*nu)/3*(1 + (1 + nu)/(2*(1 - 2*nu))/r**3)
    u = [x[i]*(dev[i]*f + g*quad + mean) for i in range(3)]
    div = sum(sp.diff(u[i], x[i]) for i in range(3))
    for point in [(1, 2, 2), (2, 3, 6)]:
        at = dict(zip(x, point))
        for i in range(3):
            lap = sum(sp.diff(u[i], q, 2) for q in x)
            res = lap + sp.diff(div, x[i])/(1 - 2*nu)
            assert sp.simplify(res.subs(at)) == 0
        size = sp.sqrt(sum(q**2 for q in point))
        n = [sp.Integer(q)/size for q in point]
        wall = dict(zip(x, n))
        for i in range(3):
            t = 2*nu/(1 - 2*nu)*div*n[i]
            t += sum((sp.diff(u[i], x[j]) + sp.diff(u[j], x[i]))*n[j]
                     for j in range(3))
            assert sp.simplify(t.subs(wall)) == 0
        # wall displacement is linear: u_z/z is the same at every point
        stretch = u[2].subs(wall)/n[2]
        assert sp.simplify(stretch - c_young(nu)) == 0


def hollow_sphere(p, v, linear_edge=False, wall_modulus=0.0, nrad=22):
    """Energy minimisation for a sphere with a central pore of fraction p.
    Load: unit uniaxial stress. Edge: uniform traction, or displacement
    forced to be linear in position. wall_modulus adds the pore-wall energy
    (1/2)*modulus*(relative area change)^2 per area.
    Returns mean axial strain of the whole sphere and of the pore."""
    lam = v/((1 + v)*(1 - 2*v))
    mu = 0.5/(1 + v)
    length = -np.log(p)/3
    t, wt = leggauss(60)
    r = np.exp(0.5*length*(t + 1))
    wr = wt*0.5*length*r**3
    c, wc = leggauss(12)
    s = np.sqrt(1 - c*c)
    # displacement = r * w(log r) * angular function
    basis = [Legendre.basis(k) for k in range(nrad)]
    W = np.array([b(t) for b in basis])
    Ws = np.array([b.deriv()(t) for b in basis])*2/length
    inner = (-1.0)**np.arange(nrad)

    def outer(a, b):
        return (a[:, :, None]*b).reshape(nrad, -1)

    strains, edge, pore, area = [], [], [], []

    def add(block, angular_load, area_change):
        strains.append(np.array(block))
        load = 1.5*np.sum(wc*angular_load)
        edge.append(load*np.ones(nrad))
        pore.append(load*inner)
        area.append(inner[:, None]*area_change)

    for deg in (0, 2, 4):
        leg = Legendre.basis(deg)
        P = leg(c)
        d1 = leg.deriv()(c) if deg else 0*c
        d2 = leg.deriv(2)(c) if deg else 0*c
        T, TT, CT = -s*d1, s*s*d2 - c*d1, -c*d1
        add([outer(W + Ws, P), outer(W, P), outer(W, P), outer(W, T)],
            c*c*P, 2*P)
        if deg:
            add([outer(0*W, P), outer(W, TT), outer(W, CT), outer(Ws, T)],
                -c*s*T, TT + CT)
    S = np.concatenate(strains, axis=1)
    edge, pore = np.concatenate(edge), np.concatenate(pore)
    area = np.concatenate(area)
    weight = 2*np.pi*np.outer(wr, wc).ravel()
    trace = S[0] + S[1] + S[2]
    K = lam*(trace*weight) @ trace.T + mu*(S[3]*weight) @ S[3].T
    for i in range(3):
        K += 2*mu*(S[i]*weight) @ S[i].T
    K += wall_modulus*2*np.pi*(area*wc) @ area.T
    F = 4*np.pi/(3*p)*edge
    if linear_edge:
        # blocks: radial 0, radial 2, tangential 2, radial 4, tangential 4
        rule = np.array([[0, -0.5, 1, 0, 0], [0, 0, 0, 1, 0],
                         [0, 0, 0, 0, 1.0]])
        Z = null_space(np.repeat(rule, nrad, axis=1))
        sol = Z @ np.linalg.solve(Z.T @ K @ Z, Z.T @ F)
    else:
        sol = np.linalg.solve(K, F)
    return edge @ sol, pore @ sol


def initial_slope(v, **options):
    """Limit of (E/E_eff - 1)/p for p -> 0, linear error term removed."""
    p = 2e-4
    one = (hollow_sphere(p, v, **options)[0] - 1)/p
    two = (hollow_sphere(2*p, v, **options)[0] - 1)/(2*p)
    return 2*one - two


def spheroid_coefficients(v, aspect):
    """Dilute coefficients from the angular integral of the Green operator.
    Pore semi-axes 1, 1, aspect. Returns cK, cG (shear xy), and c for
    random orientation."""
    lam = v/((1 + v)*(1 - 2*v))
    mu = 0.5/(1 + v)
    B = np.zeros((6, 3, 3))
    for i in range(3):
        B[i, i, i] = 1
    for m, (i, j) in enumerate([(1, 2), (0, 2), (0, 1)]):
        B[3 + m, i, j] = B[3 + m, j, i] = np.sqrt(0.5)
    tr = np.array([1, 1, 1, 0, 0, 0.0])
    C = lam*np.outer(tr, tr) + 2*mu*np.eye(6)
    nodes, weights = leggauss(48)
    P = np.zeros((6, 6))
    nphi = 16
    for c, w in zip(nodes, weights):
        for phi in 2*np.pi*np.arange(nphi)/nphi:
            s = np.sqrt(1 - c*c)
            n = np.array([s*np.cos(phi), s*np.sin(phi), c/aspect])
            n /= np.linalg.norm(n)
            green = (np.eye(3) - np.outer(n, n)/(2*(1 - v)))/mu
            Bn = B @ n
            P += 0.5*w/nphi*Bn @ green @ Bn.T
    H = np.linalg.inv(C - C @ P @ C)
    bulk = (lam + 2*mu/3)*(tr @ H @ tr)
    return bulk, 2*mu*H[5, 5], (tr @ H @ tr + 2*np.trace(H))/15


check_cavity_field()

print("Coefficient c: formula, traction edge, linear edge (no unit)")
for v in (-0.3, 0.0, 0.2, 0.35, 0.45):
    low = initial_slope(v)
    high = initial_slope(v, linear_edge=True)
    print(f"  v = {v:5.2f}: {c_young(v):.4f}  {low:.4f}  {high:.4f}")
    assert abs(low/c_young(v) - 1) < 1e-3
    assert abs(high/c_young(v) - 1) < 1e-3
    bulk, shear, young = spheroid_coefficients(v, 1.0)
    assert abs(bulk/c_bulk(v) - 1) < 1e-9
    assert abs(shear/c_shear(v) - 1) < 1e-9
    assert abs(young/c_young(v) - 1) < 1e-9

top = minimize_scalar(lambda v: -c_young(v), bounds=(0, 0.5),
                      method="bounded")
grid = c_young(np.linspace(0, 0.5, 501))
print(f"Largest c for v in 0..0.5: {-top.fun:.4f} at v = {top.x:.3f}")
print(f"Smallest c for v in 0..0.5: {grid.min():.4f}")
assert grid.min() > 1.9 and grid.max() < 2.1

# Example: lightly porous organosilicate glass, rough typical values
E, v, p = 12.0, 0.25, 0.08          # GPa, -, -
radius, thickness = 1.0, 200.0      # nm
stress = 50.0                       # MPa
surface = 1.0                       # N/m, assumed wall area modulus
c = c_young(v)
print("Example inputs (rough typical values)")
print(f"  matrix Young modulus: {E:.1f} GPa, Poisson ratio: {v:.2f}")
print(f"  porosity: {p:.2f}, pore radius: {radius:.1f} nm")
print(f"  film thickness: {thickness:.0f} nm, stress: {stress:.0f} MPa")
print(f"  matrix shear modulus: {E/(2*(1+v)):.3f} GPa")
print(f"  matrix bulk modulus: {E/(3*(1-2*v)):.3f} GPa")
print(f"  cK = {c_bulk(v):.4f}, cG = {c_shear(v):.4f}, c = {c:.4f}")
print(f"  shear share of c: {2*(1+v)/3*c_shear(v):.4f}")
print(f"  bulk share of c: {(1-2*v)/3*c_bulk(v):.4f}")
print(f"  fractional drop c*p: {c*p:.4f}")
print(f"  porous Young modulus, linear law: {E*(1-c*p):.3f} GPa")
dense = stress/(1000*E)
print(f"  uniaxial strain, dense: {1e3*dense:.3f} e-3")
print(f"  added strain, first order: {1e3*dense*c*p:.3f} e-3")
print(f"  axial strain of an isolated pore: {1e3*dense*c:.3f} e-3")
spacing = (4*np.pi*radius**3/(3*p))**(1/3)
print(f"  mean pore spacing (density^-1/3): {spacing:.2f} nm")

print("Pore interaction: E_eff/E of the hollow-sphere material")
for q in (0.01, p, 0.25):
    whole, pore = hollow_sphere(q, v)
    assert abs(whole - 1 - q*pore) < 1e-7
    low = 1/whole
    high = 1/hollow_sphere(q, v, linear_edge=True)[0]
    assert low <= high + 1e-10
    print(f"  p = {q:.2f}: linear {1-c*q:.4f}, "
          f"lower {low:.4f}, upper {high:.4f}")
    if q == p:
        print(f"    in GPa: lower {E*low:.3f}, upper {E*high:.3f}")

ratio = surface/(E*radius)          # (N/m)/(GPa nm) is a pure number
c_wall = initial_slope(v, wall_modulus=ratio)
assert c_wall < c
print("Other neglected effects")
print(f"  assumed wall area modulus: {surface:.1f} N/m")
print(f"  wall modulus/(E*radius): {ratio:.4f}")
print(f"  c with stiff wall: {c_wall:.4f}")
print(f"  change of porous modulus: {E*p*(c-c_wall):+.3f} GPa")
for aspect in (0.5, 0.25):
    c_flat = spheroid_coefficients(v, aspect)[2]
    assert c_flat > c
    print(f"  randomly oriented oblate pores, aspect {aspect:.2f}: c = {c_flat:.4f}, "
          f"change {E*p*(c-c_flat):+.3f} GPa")
print(f"  film share within 2 radii of a face: "
      f"{100*4*radius/thickness:.1f} %")
print("PASS")
```

Running it gives:

```
Coefficient c: formula, traction edge, linear edge (no unit)
  v = -0.30: 1.7206  1.7206  1.7206
  v =  0.00: 1.9286  1.9286  1.9286
  v =  0.20: 2.0000  2.0000  2.0000
  v =  0.35: 1.9964  1.9964  1.9964
  v =  0.45: 1.9539  1.9540  1.9539
Largest c for v in 0..0.5: 2.0059 at v = 0.269
Smallest c for v in 0..0.5: 1.9167
Example inputs (rough typical values)
  matrix Young modulus: 12.0 GPa, Poisson ratio: 0.25
  porosity: 0.08, pore radius: 1.0 nm
  film thickness: 200 nm, stress: 50 MPa
  matrix shear modulus: 4.800 GPa
  matrix bulk modulus: 8.000 GPa
  cK = 2.2500, cG = 1.9565, c = 2.0054
  shear share of c: 1.6304
  bulk share of c: 0.3750
  fractional drop c*p: 0.1604
  porous Young modulus, linear law: 10.075 GPa
  uniaxial strain, dense: 4.167 e-3
  added strain, first order: 0.668 e-3
  axial strain of an isolated pore: 8.356 e-3
  mean pore spacing (density^-1/3): 3.74 nm
Pore interaction: E_eff/E of the hollow-sphere material
  p = 0.01: linear 0.9799, lower 0.9797, upper 0.9803
  p = 0.08: linear 0.8396, lower 0.8333, upper 0.8583
    in GPa: lower 9.999, upper 10.300
  p = 0.25: linear 0.4986, lower 0.5148, upper 0.6251
Other neglected effects
  assumed wall area modulus: 1.0 N/m
  wall modulus/(E*radius): 0.0833
  c with stiff wall: 1.7860
  change of porous modulus: +0.211 GPa
  randomly oriented oblate pores, aspect 0.50: c = 2.1623, change -0.151 GPa
  randomly oriented oblate pores, aspect 0.25: c = 2.8213, change -0.783 GPa
  film share within 2 radii of a face: 2.0 %
PASS
```
